\section*{Skin-field electron heating in a large capacitive discharge}

\section*{Problem}

A plasma of radius $R$ fills the region $|z|<d$ between two parallel metal electrodes. An electron-free sheath of width $s$ separates it from each electrode. The discharge is driven symmetrically at angular frequency $\omega$, so that the same axial current crosses both sheaths. The current also produces an azimuthal magnetic field, which induces a radial electric field in the plasma.

\begin{enumerate}
\item Find the ratio $\eta$ of electron heating by the radial field to electron heating by the axial current, and the condition for $\eta=1$.
\item Find what the resistance and the reactance of the sheath each do to this condition.
\item Evaluate the result for an argon discharge at 60 MHz, 30 mTorr and 300 K, with electron density $n=10^{11}$ cm$^{-3}$, electron temperature $T=3$ eV, $R=20$ cm, $d=1.8$ cm and $s=0.2$ cm.
\end{enumerate}

\section*{Solution}

\subsection*{Fields in the plasma}

Amplitudes carry the factor $e^{i\omega t}$. The electrons are cold, have uniform density and collide with the gas at frequency $\nu$. With plasma frequency $\omega_p\gg\omega$, displacement current in the plasma is negligible, and
\begin{equation}
\sigma=\frac{\epsilon_0\omega_p^2}{\nu+i\omega},\qquad
\rho=\mathrm{Re}\,\frac1\sigma=\frac{\nu}{\epsilon_0\omega_p^2}=\mu_0\delta^2\nu,
\qquad \delta=\frac{c}{\omega_p}.
\end{equation}
The mean power density is $\frac12\mathrm{Re}(\mathbf J\cdot\mathbf E^*)=\frac12\rho|\mathbf J|^2$.

Let the sheath current density have an amplitude $j$ that does not depend on radius. Ampère's law on a circle at the sheath edge gives $2\pi rH=\pi r^2j$, or $H(r,d)=jr/2$. We therefore try $H=(jr/2)f(z)$ with $f(d)=1$. Ampère's law inside the plasma gives
\begin{equation}
J_r=-\frac{\partial H}{\partial z}=-\frac{jr}{2}f',\qquad
J_z=\frac1r\frac{\partial(rH)}{\partial r}=jf .
\end{equation}
Since $E_z=J_z/\sigma$ is independent of $r$, the azimuthal part of Faraday's law,
$\partial_zE_r-\partial_rE_z=-i\omega\mu_0H$, reduces to $-H''/\sigma=-i\omega\mu_0H$. Hence
\begin{equation}
f''=\alpha^2f,\qquad
\alpha^2=i\omega\mu_0\sigma=\frac{1}{\delta^2(1-i\nu/\omega)} .
\end{equation}
The drive is symmetric, so $f$ is even and
\begin{equation}
f=\frac{\cosh\alpha z}{\cosh\alpha d},\qquad
J_r=-\frac{jr\alpha}{2}\frac{\sinh\alpha z}{\cosh\alpha d}.
\label{fields}
\end{equation}
The radial current grows with radius because it must redistribute the current collected over a larger area.

\subsection*{The heating ratio}

Write $\alpha=a+ib$. The identities $|\sinh\alpha z|^2=\frac12(\cosh2az-\cos2bz)$ and $|\cosh\alpha z|^2=\frac12(\cosh2az+\cos2bz)$ give the effective lengths
\begin{equation}
\begin{aligned}
A_-&=\int_0^d\frac{|\sinh\alpha z|^2}{|\cosh\alpha d|^2}\,dz
=\frac{\dfrac{\sinh2ad}{2a}-\dfrac{\sin2bd}{2b}}{2|\cosh\alpha d|^2},\\
A_+&=\int_0^d\frac{|\cosh\alpha z|^2}{|\cosh\alpha d|^2}\,dz
=\frac{\dfrac{\sinh2ad}{2a}+\dfrac{\sin2bd}{2b}}{2|\cosh\alpha d|^2}.
\end{aligned}
\end{equation}
For half the plasma, the radial heating is
\begin{equation}
P_r=\frac\rho2\,\frac{|j\alpha|^2}{4}A_-\int_0^R2\pi r^3\,dr
=\frac{\rho|j|^2}{2}\,\pi R^2\,\frac{R^2|\alpha|^2}{8}A_- .
\end{equation}
The axial bulk heating is $\frac12\rho|j|^2\pi R^2A_+$. Let a sheath transfer the power $\frac12r_s|j|^2$ per unit area to electrons, and define $l_s=r_s/\rho$, the plasma length with the same resistance. Then
\begin{equation}
\boxed{\;\eta=\frac{R^2|\alpha|^2}{8}\,\frac{A_-}{A_++l_s}\;}
\label{eta}
\end{equation}
and, with heating in any side-wall layer left out, skin heating equals axial-current heating at the radius
\begin{equation}
R_1=\left[\frac{8(A_++l_s)}{|\alpha|^2A_-}\right]^{1/2}.
\end{equation}

\paragraph{Thin plasma.} For $|\alpha|d\ll1$, $\sinh\alpha z\simeq\alpha z$ and $\cosh\alpha z\simeq1$, so $A_-\simeq|\alpha|^2d^3/3$ and $A_+\simeq d$. Therefore
\begin{equation}
\eta\simeq\frac{R^2d^3}{24\,\delta^4(1+\nu^2/\omega^2)(d+l_s)} .
\label{thin}
\end{equation}
If also $\nu\ll\omega$ and $l_s\ll d$, equality occurs at
$\delta=24^{-1/4}\sqrt{Rd}\simeq0.45\sqrt{Rd}$. The skin depth is thus to be compared with the geometric mean of radius and half-thickness, and skin heating can matter while $\delta$ still exceeds $d$.

\paragraph{Thick plasma.} For $ad\gg1$, the growing exponentials give $A_\pm\simeq1/(2a)$ and
\begin{equation}
\eta\simeq\frac{R^2|\alpha|^2}{8(1+2al_s)} .
\label{thick}
\end{equation}
Both currents now decay away from the sheaths over the length $1/a$, and $d$ drops out.

\subsection*{Sheath resistance}

An estimate of $r_s$ follows from electrons reflected by the moving sheath edge. Work in the frame that oscillates with the bulk electrons. Let the edge move into the plasma at speed $u=U\cos\omega t$, with $U$ much smaller than the mean electron speed $\bar v=\sqrt{8T/\pi m}$. An electron approaching at normal speed $v$ leaves at $v+2u$ and gains the energy $2mu(v+u)$. The rate of arrival is $(v+u)g(v)\,dv$, where $g$ is the Maxwellian distribution of normal velocity, normalized to the edge density $n_s$. The power per area is
\begin{equation}
S=2mu\int_{-u}^{\infty}(v+u)^2g\,dv .
\end{equation}
Replacing the lower limit by zero changes $S$ at order $u^4$. In the expanded square, the terms in $S$ odd in $u$ average to zero over a cycle. The cross term leaves
\begin{equation}
\langle S\rangle=4m\langle u^2\rangle\int_0^\infty vg\,dv
=4m\,\frac{U^2}{2}\,\frac{n_s\bar v}{4}=\frac12mn_s\bar vU^2 .
\end{equation}
Take the ion density to be $n_s=hn$ wherever the edge travels, and let it rise to $n$ within a distance much shorter than $\bar v/\omega$. The edge then moves at $j/(ehn)$ and the bulk at $j/(en)$, so $U=j(1-h)/(ehn)$. Since $\rho=m\nu/(ne^2)$,
\begin{equation}
r_s=\frac{m\bar v}{ne^2}\frac{(1-h)^2}{h},\qquad
l_s=\frac{\bar v}{\nu}\frac{(1-h)^2}{h}.
\end{equation}
This estimate neglects the energy that electrons exchange with the potential holding the density step. The heating vanishes for $h=1$, when bulk and edge move together. It is also smaller when the density rises gradually, because electrons near the edge then move almost with it. When $l_s\gg d$ and $\nu\ll\omega$, Eq.~(\ref{thin}) makes $\eta$ proportional to $\nu$. At very low pressure, however, thermal motion through the skin field supplies heating that a cold-electron conductivity omits, so this decrease should not be extrapolated to $\nu=0$.

\subsection*{Sheath reactance}

At given $l_s$, the sheath width does not enter Eq.~(\ref{eta}): for a given $j$, reactance fixes the voltage but not the ratio of the two heating powers. It does decide whether $j$ can be uniform. To find out, let $j$ vary slowly with radius and integrate Faraday's law across the sheath. The radial field vanishes on the metal, so
\begin{equation}
-E_r(d)-s\frac{dE_s}{dr}=-i\omega\mu_0sH .
\end{equation}
From Eq.~(\ref{fields}), $E_r(d)=-H\alpha\tanh(\alpha d)/\sigma=-i\omega\mu_0H\tanh(\alpha d)/\alpha$. Inserting this and $E_s=j/(i\omega\epsilon_0)$ gives
\begin{equation}
\frac{dj}{dr}=-k^2H,\qquad
k^2=\frac{\omega^2}{c^2}\left[1+\frac{\tanh\alpha d}{\alpha s}\right].
\label{wave}
\end{equation}
Together with $j=r^{-1}d(rH)/dr$, this yields $j=j(0)J_0(kr)$ and $H=j(0)J_1(kr)/k$, where $J_0$ and $J_1$ are Bessel functions. To leading order the sheath voltage falls from centre to edge by the fraction
\begin{equation}
\frac{\mathrm{Re}(k^2)R^2}{4}
=\frac{\omega\mu_0R^2}{4}\,
\mathrm{Re}\!\left[s+\frac{\tanh\alpha d}{\alpha}\right]
\bigg/\frac{s}{\omega\epsilon_0}.
\end{equation}
This is the radial inductive reactance divided by the sheath reactance, both expressed as reactance times area. Equation~(\ref{eta}) requires it to be small.

At fixed axial profile, the first correction to $\eta$ follows from $|H|^2\propto\frac{r^2}{4}[1-\frac14\mathrm{Re}(k^2)r^2]$ and $|j|^2\propto1-\frac12\mathrm{Re}(k^2)r^2$. Their area averages are $\frac{R^2}{8}[1-\frac16\mathrm{Re}(k^2)R^2]$ and $1-\frac14\mathrm{Re}(k^2)R^2$. Their quotient multiplies $\eta$ by $1+\mathrm{Re}(k^2)R^2/12$.

\subsection*{The argon discharge}

Take a rough collision rate coefficient of $10^{-7}$ cm$^3$/s and $h=0.5$. The ideal-gas density at 30 mTorr and 300 K then gives $\nu=9.66\times10^7$ s$^{-1}$, or $\nu/\omega=0.256$. The skin depth is $\delta=1.68$ cm, with $a=0.581$ cm$^{-1}$ and $b=0.073$ cm$^{-1}$, so $|\alpha|^2=0.343$ cm$^{-2}$. The lengths are $A_-=0.326$ cm and $A_+=1.03$ cm. With $\bar v=1.16\times10^8$ cm/s, $l_s=0.60$ cm. Thus
\begin{equation}
\eta=\frac{(20)^2(0.343)}{8}\,\frac{0.326}{1.03+0.60}\simeq3.4,
\qquad R_1=\frac{20\ \mathrm{cm}}{\sqrt{3.43}}\simeq11\ \mathrm{cm}\ (0.11\ \mathrm m).
\end{equation}
The skin field supplies $\eta/(1+\eta)=77\%$ of the electron heating in this model. Without sheath heating, $R_1$ would be 8.6 cm.

The sheath reactance is $6.0\times10^3$ ohm cm$^2$, while its electron-heating resistance is 2.1 ohm cm$^2$. The small resistance nevertheless matters, because it competes with a plasma resistance that is also only a few ohm cm$^2$. Equation~(\ref{wave}) gives $\mathrm{Re}(k^2)=1.22\times10^{-3}$ cm$^{-2}$. The voltage drop is about 12\% at 20 cm and reaches 10\% at 18 cm, well beyond the $R_1$ found here without side-wall effects. The radial variation of the standing wave raises $\eta$ by about 4\%; a full wave solution, which also corrects the axial profile, gives about 5\%.

The table varies density and frequency at fixed $R$, $d$, $h$, $T$ and $\nu$, using Eq.~(\ref{eta}) without corrections. Its skin shares therefore leave out heating in any side-wall layer.

\begin{center}
\begin{tabular}{ccccc}
\hline
Frequency & $n$ (cm$^{-3}$) & $\delta$ (cm) & $\eta$ & Skin share\\
\hline
60 MHz & $1\times10^{10}$ & 5.3 & 0.046 & 4\%\\
60 MHz & $3\times10^{10}$ & 3.1 & 0.39 & 28\%\\
60 MHz & $1\times10^{11}$ & 1.7 & 3.4 & 77\%\\
60 MHz & $3\times10^{11}$ & 0.97 & 17 & 94\%\\
13.56 MHz & $1\times10^{11}$ & 1.7 & 1.9 & 65\%\\
\hline
\end{tabular}
\end{center}

At 20 cm and 60 MHz, equality therefore lies between $3\times10^{10}$ and $10^{11}$ cm$^{-3}$. The first threefold rise in density multiplies $\eta$ by 8.4, close to the factor 9 of the thin-plasma law $\eta\propto n^2$. The last multiplies it by 5.0, as the plasma leaves that limit. Lower frequency reduces $\eta$ because $\nu/\omega$ rises and $|\alpha|$ falls.

\subsection*{Reliability for a real reactor}

These inputs illustrate the formula; they are not a self-consistent model of a reactor. To estimate the current, take an electron energy loss $\varepsilon=60$ eV per ion and an ion flux $hn\sqrt{T/M}$ to each electrode, with $M$ the argon mass. The loss is about 0.13 W/cm$^2$. Equating it to $\frac12\rho(A_++l_s)(1+\eta)|j|^2$, with $\rho=3.43$ ohm cm, gives $|j|\simeq0.10$ A/cm$^2$ and a sheath voltage amplitude near 600 V. That voltage is proportional to the prescribed $s$, which was not obtained from a sheath law.

The sheath resistance is the most uncertain input. Ion collisions at 30 mTorr favour a smaller $h$ than 0.5. For example, $h=0.25$ gives $l_s=2.7$ cm and lowers $\eta$ to 1.5. The formula for $r_s$ also needs the density to rise well within $\bar v/\omega\simeq0.3$ cm of the edge. A rise spread over the half-thickness of 1.8 cm would make $l_s$ smaller, which by itself raises $\eta$. The assumption of constant ion density along the edge's path is also doubtful. At the current just found, such an edge travels only $2|j|/(ehn\omega)\simeq0.07$ cm from peak to peak, about a third of $s$. In a high-voltage sheath the ion density falls towards the electrode, so the edge moves faster and heats electrons more. At 20 cm, $\eta$ falls to 1 when $l_s$ reaches 4.6 cm, and a realistic sheath can exceed this value. The 77\% share therefore belongs to the prescribed sheath and is not a prediction for a real reactor.

Real plasmas are not uniform between the electrodes. For $n(z)/n=1.25-0.75(z/d)^2$, which has the same mean and edge densities, numerical integration of the axial field equation lowers $\eta$ from 3.4 to 2.6 at fixed $l_s$.

The side wall matters too. Equation~(\ref{fields}) lets radial current leave at $r=R$, whereas an insulating wall turns it into axial current in an edge layer. A two-dimensional finite-difference solution with this wall and uniform $j$ reduces the radial-field part of $\eta$ to 2.6. Adding the extra axial heating restores the total to 3.4. This close cancellation is a result for these dimensions, not a derived rule. If the edge heating is counted as axial-current heating, the ratio at 20 cm is only about 1.4, and equality moves out from 11 cm to about 17 cm. A larger radius does not remove this difference. At uniform $j$ and large $R$, the axial current density in the edge layer grows as $R$, so its heating per unit electrode area also grows as $R$, while $A_++l_s$ stays fixed. The formulas for $\eta$ and $R_1$ therefore compare skin heating with axial-current heating outside the edge layer, and even then they need $R$ much larger than that layer.

Thermal motion was sized by expanding $E_r$ in $\sin[(q+\frac12)\pi z/d]$, with $q=0,1,2,\ldots$, and using the Maxwellian response for specular reflection at $z=\pm d$. At fixed field profile it raises the radial heating by about 12\%. The rf magnetic field at the edge is 1.3 G, and its electron gyrofrequency is 0.06 of $\omega$. Radial density gradients, asymmetric electrodes and harmonics of the drive remain unsized. For the prescribed $l_s=0.60$ cm, the density profile, the side wall and thermal motion, each taken alone, leave skin heating larger than axial-current heating at 20 cm. A larger sheath resistance can reverse that order, so a real reactor needs its own value of $l_s$ before $R_1$ is used.

Numbers in the example were calculated in double precision.
